# Why Compression Extends the Infrared Cutoff of Gallium-Doped Germanium Detectors: a program that tests the result

```python
"""
Result under test, in the four-band model without the split-off band:
[001] compression of Ge:Ga splits the valence-band top by
    Delta = 2 |b| X / (C11 - C12),
and the acceptor binding E_b, measured from the moved band edge, obeys
    dE_b/dDelta = -P,   P = weight of m = +-3/2 in the acceptor ground state,
so E_b falls towards the binding in the m = +-1/2 band alone and the
photoconductive cutoff hc/E_b moves to longer wavelength.
All acceptor levels and cutoffs below belong to this model. With the split-off
band included and the core refitted, E_b under stress is higher, and the binding
in the edge band alone rises with stress instead of being a fixed floor.
Symbols: X compressive stress, b deformation potential, C11 and C12 elastic
constants, g1 g2 g3 Luttinger parameters, eps static dielectric constant.
Energies are hole energies in meV, lengths in nm, stresses in GPa.
The core of the Ga ion is a Gaussian well fitted to the unstressed binding.
"""
import numpy as np
from math import factorial
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma, lpmv

# rough typical low-temperature values for germanium
g1, g2, g3 = 13.38, 4.24, 5.69
eps = 15.4
b_def = -2300.0              # meV
C11, C12 = 129.0, 48.0       # GPa
split_off = 290.0            # meV, spin-orbit splitting
E_unstressed = 11.3          # meV, rough Ga binding used for the fit
X_work = 0.6                 # GPa
T_work = 2.0                 # K
field = 20.0                 # V/m
N_acceptor, N_charged = 2e14, 1e12   # cm^-3

HB2 = sc.hbar**2 / sc.m_e / sc.e * 1e21            # meV nm^2
COUL = sc.e / (4 * np.pi * sc.epsilon_0) * 1e12    # meV nm
HC = sc.h * sc.c / sc.e * 1e9                      # meV um
KB = sc.k / sc.e * 1e3                             # meV/K

# spin-3/2 matrices, order m = 3/2, 1/2, -1/2, -3/2
m_spin = np.array([1.5, 0.5, -0.5, -1.5])
J_plus = np.zeros((4, 4), complex)
for i in range(3):
    J_plus[i, i + 1] = np.sqrt(3.75 - m_spin[i + 1] * (m_spin[i + 1] + 1))
J = [(J_plus + J_plus.T) / 2, (J_plus - J_plus.T) / 2j,
     np.diag(m_spin).astype(complex)]
D = [[None] * 3 for _ in range(3)]
for i in range(3):
    for j in range(3):
        if i == j:
            D[i][j] = 0.5 * ((g1 + 2.5 * g2) * np.eye(4) - 2 * g2 * J[i] @ J[i])
        else:
            D[i][j] = -0.5 * g3 * (J[i] @ J[j] + J[j] @ J[i])


def luttinger(k):
    return HB2 * sum(k[i] * k[j] * D[i][j] for i in range(3) for j in range(3))


# independent band model: p orbitals times spin, with spin-orbit coupling
L_orb = [np.zeros((3, 3), complex) for _ in range(3)]
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    L_orb[i][j, k], L_orb[i][k, j] = -1j, 1j
pauli = [np.array([[0, 1], [1, 0]], complex), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
LS = sum(np.kron(L_orb[i], pauli[i] / 2) for i in range(3))


def strain(X):
    stiffness = np.full((3, 3), C12) + (C11 - C12) * np.eye(3)
    return np.linalg.solve(stiffness, np.array([0.0, 0.0, -X]))


def six_band(k, X, so):
    k = np.asarray(k, float)
    kin = 3 * g3 * np.outer(k, k)
    for i in range(3):
        kin[i, i] = 0.5 * ((g1 + 4 * g2) * k[i]**2
                           + (g1 - 2 * g2) * (k @ k - k[i]**2))
    e = strain(X)
    orbital = HB2 * kin - np.diag(3 * b_def * (e - e.mean()))
    return np.kron(orbital, np.eye(2)) - 2 * so / 3 * LS + so / 3 * np.eye(6)


def splitting(X):
    return 2 * abs(b_def) * X / (C11 - C12)


k_test = np.array([0.21, -0.13, 0.17])
assert np.allclose(np.linalg.eigvalsh(luttinger(k_test)),
                   np.linalg.eigvalsh(six_band(k_test, 0, 1e7))[:4], atol=5e-3)
edges = np.linalg.eigvalsh(six_band([0, 0, 0], 1e-3, split_off))
assert abs((edges[2] - edges[0]) / splitting(1e-3) - 1) < 2e-3
# the edge pair must be m = +-1/2: it contains the orbital along the stress
edge_vecs = np.linalg.eigh(six_band([0, 0, 0], 1e-3, split_off))[1]
z_share = np.sum(abs(edge_vecs[4:6, :2])**2) / 2
assert abs(z_share - 2 / 3) < 2e-3

# Gaussian radial functions r^l exp(-r^2/w^2)
widths = np.geomspace(0.4, 60.0, 16)
A, B = 1 / widths[:, None]**2, 1 / widths[None, :]**2
n_rad = len(widths)


def gauss_integral(n, p):
    return 0.5 * gamma((n + 1) / 2) * p**(-(n + 1) / 2)


def orthonormal(l):
    S = gauss_integral(2 * l + 2, A + B)
    norm = 1 / np.sqrt(np.diag(S))
    C = np.linalg.cholesky(S * np.outer(norm, norm))
    return norm[:, None] * np.linalg.inv(C).T


def radial_k2(l, lp):
    return (gauss_integral(l + lp + 4, 0.25 / A + 0.25 / B)
            / ((2 * A)**(l + 1.5) * (2 * B)**(lp + 1.5)))


def harmonic(l, m, u, phi):
    a = abs(m)
    y = (np.sqrt((2 * l + 1) / (4 * np.pi) * factorial(l - a) / factorial(l + a))
         * lpmv(a, l, u) * np.exp(1j * a * phi))
    return y if m >= 0 else (-1)**a * y.conj()


nodes, node_w = np.polynomial.legendre.leggauss(14)
phis = np.arange(28) * 2 * np.pi / 28
U, PHI = [q.ravel() for q in np.meshgrid(nodes, phis, indexing="ij")]
W = np.repeat(node_w, 28) * 2 * np.pi / 28
sin_t = np.sqrt(1 - U**2)
direction = [sin_t * np.cos(PHI), sin_t * np.sin(PHI), U]


class Acceptor:
    """Acceptor states with 2*(M + m) equal to twice_total modulo 8."""

    def __init__(self, l_values, twice_total=1, spins=(0, 1, 2, 3)):
        lm = [(l, m) for l in l_values for m in range(-l, l + 1)]
        Y = np.array([harmonic(l, m, U, PHI) for l, m in lm])
        states = [(q, s) for q, (l, m) in enumerate(lm) for s in spins
                  if (2 * m + int(2 * m_spin[s]) - twice_total) % 8 == 0]
        q = np.array([x[0] for x in states])
        s = np.array([x[1] for x in states])
        ls = np.array([lm[x][0] for x in q])
        K = np.zeros((len(q), len(q)), complex)
        for i in range(3):
            for j in range(3):
                ang = (Y.conj() * (W * direction[i] * direction[j])) @ Y.T
                K += ang[np.ix_(q, q)] * D[i][j][np.ix_(s, s)]
        assert np.max(abs(K.imag)) < 1e-10
        K = K.real * (-1.0)**((ls[:, None] - ls[None, :]) // 2)
        self.X = {l: orthonormal(l) for l in l_values}
        T = {(l, p): self.X[l].T @ radial_k2(l, p) @ self.X[p]
             for l in l_values for p in l_values}
        n = len(q)
        kin = np.zeros((n, n_rad, n, n_rad))
        for a in range(n):
            for c in range(n):
                if abs(K[a, c]) > 1e-12:
                    kin[a, :, c, :] = HB2 * K[a, c] * T[ls[a], ls[c]]
        self.ls = ls
        self.size = n * n_rad
        self.kinetic = kin.reshape(self.size, self.size)
        self.coulomb = self.local(
            lambda l: -COUL / eps * gauss_integral(2 * l + 1, A + B))
        self.sign = np.repeat(np.where(abs(m_spin[s]) > 1, 1.0, -1.0), n_rad)
        self.wells = {}

    def local(self, radial):
        blocks = {l: x.T @ radial(l) @ x for l, x in self.X.items()}
        out = np.zeros((len(self.ls), n_rad, len(self.ls), n_rad))
        for a, l in enumerate(self.ls):
            out[a, :, a, :] = blocks[l]
        return out.reshape(self.size, self.size)

    def solve(self, delta, depth=0.0, core=1.0):
        """Return binding from the band edge, +-3/2 weight and eigenvector."""
        H = self.kinetic + self.coulomb
        if depth:
            if core not in self.wells:
                self.wells[core] = self.local(
                    lambda l: -gauss_integral(2 * l + 2, A + B + 1 / core**2))
            H = H + depth * self.wells[core]
        H[np.diag_indices(self.size)] += 0.5 * delta * self.sign
        value, vec = eigh(H, subset_by_index=[0, 0])
        v = vec[:, 0]
        return -delta / 2 - value[0], float(np.sum(v[self.sign > 0]**2)), v


full = Acceptor((0, 2, 4, 6))
half_only = Acceptor((0, 2, 4, 6), spins=(1, 2))
s_only = Acceptor((0,))

# point-charge acceptor
E_s = s_only.solve(0)[0]
E_s_formula = COUL**2 / (2 * HB2 * g1 * eps**2)
assert abs(E_s / E_s_formula - 1) < 1e-3
E_point, P_point, v = full.solve(0)
virial = 2 * (v @ full.kinetic @ v) / -(v @ full.coulomb @ v)
assert abs(virial - 1) < 2e-3
assert E_point > 1.5 * E_s
E_half = half_only.solve(0)[0]


def ellipsoid(inv_along, inv_across):
    """Best trial binding and orbit elongation (length along / across)."""
    def minus_binding(ratio):
        # mean of 1/r over directions, for flattened and elongated orbits alike
        mean = 0.5 * np.sum(node_w / np.sqrt(1 + (ratio**2 - 1) * nodes**2))
        kin = HB2 / 2 * (2 * inv_across / 3 + inv_along / (3 * ratio**2))
        return -(COUL / eps * mean)**2 / (4 * kin)
    best = minimize_scalar(minus_binding, bounds=(0.4, 2.5), method="bounded")
    return -best.fun, best.x


assert abs(ellipsoid(g1, g1)[0] / E_s_formula - 1) < 1e-6
E_trial, elongation = ellipsoid(g1 + 2 * g2, g1 - g2)
assert elongation > 1
assert -1e-3 < E_half - E_trial < 0.01 * E_half
E_huge = full.solve(3000.0)[0]
assert 0 < E_huge - E_half < 0.05

# core well fitted at zero stress, for two core radii
depths = {}
for core in (1.0, 2.0):
    depths[core] = brentq(lambda d: full.solve(0, d, core)[0] - E_unstressed,
                          0.0, 3000.0, xtol=1e-6)
V0 = depths[1.0]


def bind(delta):
    return full.solve(delta, V0)[:2]


three_half = Acceptor((0, 2, 4, 6), twice_total=3)
assert abs(three_half.solve(0, V0)[0] - E_unstressed) < 1e-4   # fourfold level
assert three_half.solve(5.0, V0)[0] < bind(5.0)[0]

d_work = splitting(X_work)
E_work, P_work = bind(d_work)
E_floor = half_only.solve(0, V0)[0]

# slope law and its integral
h = 0.2
slope = (bind(20 + h)[0] - bind(20 - h)[0]) / (2 * h)
P_20 = bind(20.0)[1]
assert abs(slope + P_20) < 1e-4
x, w = np.polynomial.legendre.leggauss(10)
lost = sum(wi * bind(d_work * (xi + 1) / 2)[1] for xi, wi in zip(x, w)) * d_work / 2
assert abs(lost - (E_unstressed - E_work)) < 2e-3

stresses = [0.0, 0.1, 0.2, 0.4, 0.6, 0.8]
table = [(X, splitting(X)) + bind(splitting(X)) for X in stresses]
E_col = np.array([row[2] for row in table])
assert np.all(np.diff(E_col) < 0) and np.all(E_col > E_floor)
assert np.all(np.diff(np.diff(E_col) / np.diff(stresses)) > 0)
assert 170 < HC / E_work < 250
X_200 = brentq(lambda X: bind(splitting(X))[0] - HC / 200, 0.01, 5.0, xtol=1e-5)

# numerical and core-model checks
larger = Acceptor((0, 2, 4, 6, 8))
change_0 = larger.solve(0, V0)[0] - E_unstressed
change_w = larger.solve(d_work, V0)[0] - E_work
assert max(abs(change_0), abs(change_w)) < 0.05
E_core2 = full.solve(d_work, depths[2.0], 2.0)[0]
assert abs(E_core2 - E_work) < 0.3

# effects left out of the model
edge6 = np.linalg.eigvalsh(six_band([0, 0, 0], X_work, split_off))
dk = 0.01
inv_mass = [2 * (np.linalg.eigvalsh(six_band(kv, X_work, split_off))[0] - edge6[0])
            / (HB2 * dk**2) for kv in ([0, 0, dk], [dk, 0, 0])]
so_shift = ellipsoid(*inv_mass)[0] - E_trial
E_b10 = bind(1.1 * d_work)[0]
lowering = 2 * np.sqrt(COUL * 1e-12 * field / eps) * 1e3
gain_length = E_work * 1e-3 / field * 1e6
decay = np.sqrt(2 * E_work / (HB2 * (g1 + 2 * g2)))
tunnel_exponent = 4 / 3 * decay * gain_length * 1e3
radius = COUL / (2 * eps * E_work)
overlap = (N_acceptor * 1e-21)**(1 / 3) * radius
ion_distance = (3 / (4 * np.pi * N_charged * 1e-21))**(1 / 3)
ion_energy = COUL / (eps * ion_distance)
E_odd = max(Acceptor((1, 3, 5), t).solve(d_work, V0)[0] for t in (1, 3))

print(f"Luttinger parameters: {g1}, {g2}, {g3}; dielectric constant {eps}")
print(f"deformation potential b: {b_def/1000:.2f} eV")
print(f"C11, C12: {C11:.0f}, {C12:.0f} GPa; spin-orbit gap {split_off:.0f} meV")
e_w = strain(X_work)
print(f"strain along, across at {X_work} GPa: {100*e_w[2]:.3f}, {100*e_w[0]:.3f} %")
print(f"splitting per stress: {splitting(1):.1f} meV/GPa")
print(f"orbital-along-stress share of edge pair: {z_share:.4f}")
print("Point charge, no core well:")
print(f"  s envelope only, diagonalized: {E_s:.3f} meV")
print(f"  s envelope only, formula: {E_s_formula:.3f} meV")
print(f"  full unstressed binding: {E_point:.3f} meV")
print(f"  its +-3/2 weight: {P_point:.4f}; virial ratio {virial:.5f}")
print(f"  +-1/2 band alone, diagonalized: {E_half:.3f} meV")
print(f"  +-1/2 band alone, ellipsoid trial: {E_trial:.3f} meV")
print(f"  trial orbit, length along / across stress: {elongation:.3f}")
print(f"  full binding at 3000 meV splitting: {E_huge:.3f} meV")
print(f"  inverse masses along, across: {g1+2*g2:.2f}, {g1-g2:.2f}")
print(f"Core well: radius 1 nm, depth {V0:.1f} meV (fit to {E_unstressed} meV)")
print(f"  radius 2 nm, depth {depths[2.0]:.2f} meV")
print("Stress GPa | splitting meV | binding meV | +-3/2 weight | cutoff um")
for X, d, E, P in table:
    print(f"  {X:.1f} | {d:.2f} | {E:.3f} | {P:.4f} | {HC/E:.1f}")
print(f"four-band floor with core well: {E_floor:.3f} meV, {HC/E_floor:.1f} um")
print(f"four-band stress for 200 um cutoff: {X_200:.3f} GPa ({HC/200:.3f} meV)")
print(f"slope at 20 meV splitting: {slope:.5f}; minus weight {-P_20:.5f}")
print(f"binding lost to {X_work} GPa: {E_unstressed-E_work:.4f} meV")
print(f"integral of weight: {lost:.4f} meV")
print(f"change on adding l=8: {change_0:.4f} (0 GPa), {change_w:.4f} meV (work)")
print(f"binding at work with 2 nm core: {E_core2:.3f} meV, {HC/E_core2:.1f} um")
print(f"Neglected effects at {X_work} GPa:")
print(f"  six-band edge splitting: {edge6[2]-edge6[0]:.2f} meV")
print(f"  six-band inverse masses: {inv_mass[0]:.2f}, {inv_mass[1]:.2f}")
print(f"  one-band trial binding shift from these masses: {so_shift:.3f} meV")
print(f"  binding if splitting is 10 % larger: {E_b10:.3f} meV, {HC/E_b10:.1f} um")
print(f"  thermal energy at {T_work} K: {KB*T_work:.3f} meV")
print(f"  temperature with E_b/kT of 4 K unstressed: {4*E_work/E_unstressed:.2f} K")
print(f"  barrier lowering at {field/100:.1f} V/cm: {lowering:.3f} meV")
print(f"  tunnelling exponent: {tunnel_exponent:.2e}")
print(f"  distance to gain E_b from field: {gain_length:.0f} um")
print(f"  acceptors {N_acceptor:.0e} cm^-3, radius {radius:.2f} nm")
print(f"  overlap parameter N^(1/3) a: {overlap:.4f}")
print(f"  charged centres {N_charged:.0e} cm^-3: {ion_energy:.3f} meV")
print(f"  deepest odd level: {E_odd:.3f} meV below edge")
print(f"  line to that level: {HC/(E_work-E_odd):.1f} um")
print("all assertions hold")
```

Running it gives:

```
Luttinger parameters: 13.38, 4.24, 5.69; dielectric constant 15.4
deformation potential b: -2.30 eV
C11, C12: 129, 48 GPa; spin-orbit gap 290 meV
strain along, across at 0.6 GPa: -0.583, 0.158 %
splitting per stress: 56.8 meV/GPa
orbital-along-stress share of edge pair: 0.6668
Point charge, no core well:
  s envelope only, diagonalized: 4.288 meV
  s envelope only, formula: 4.288 meV
  full unstressed binding: 10.213 meV
  its +-3/2 weight: 0.2545; virial ratio 0.99995
  +-1/2 band alone, diagonalized: 4.582 meV
  +-1/2 band alone, ellipsoid trial: 4.580 meV
  trial orbit, length along / across stress: 1.369
  full binding at 3000 meV splitting: 4.604 meV
  inverse masses along, across: 21.86, 9.14
Core well: radius 1 nm, depth 67.3 meV (fit to 11.3 meV)
  radius 2 nm, depth 14.91 meV
Stress GPa | splitting meV | binding meV | +-3/2 weight | cutoff um
  0.0 | 0.00 | 11.300 | 0.2575 | 109.7
  0.1 | 5.68 | 10.009 | 0.1994 | 123.9
  0.2 | 11.36 | 9.013 | 0.1529 | 137.6
  0.4 | 22.72 | 7.671 | 0.0893 | 161.6
  0.6 | 34.07 | 6.878 | 0.0539 | 180.3
  0.8 | 45.43 | 6.387 | 0.0344 | 194.1
four-band floor with core well: 4.681 meV, 264.8 um
four-band stress for 200 um cutoff: 0.907 GPa (6.199 meV)
slope at 20 meV splitting: -0.10146; minus weight -0.10146
binding lost to 0.6 GPa: 4.4224 meV
integral of weight: 4.4224 meV
change on adding l=8: 0.0060 (0 GPa), 0.0013 meV (work)
binding at work with 2 nm core: 6.909 meV, 179.5 um
Neglected effects at 0.6 GPa:
  six-band edge splitting: 35.95 meV
  six-band inverse masses: 23.67, 8.23
  one-band trial binding shift from these masses: 0.148 meV
  binding if splitting is 10 % larger: 6.706 meV, 184.9 um
  thermal energy at 2.0 K: 0.172 meV
  temperature with E_b/kT of 4 K unstressed: 2.43 K
  barrier lowering at 0.2 V/cm: 0.086 meV
  tunnelling exponent: 4.17e+04
  distance to gain E_b from field: 344 um
  acceptors 2e+14 cm^-3, radius 6.80 nm
  overlap parameter N^(1/3) a: 0.0398
  charged centres 1e+12 cm^-3: 0.151 meV
  deepest odd level: 1.399 meV below edge
  line to that level: 226.3 um
all assertions hold
```
